# Nonsaturating Magnetoresistance of a Compensated Two-Carrier Silicide: a program that tests the result

```python
# Result under test: a long bar with equal electron and hole densities has
#   MR = [rho(B) - rho(0)] / rho(0) = mu_e * mu_h * B^2
# for current along x, field B along z and zero net current along y.
# mu_e, mu_h: electron and hole mobilities; n, p: their densities.
# Also tested: saturation for n != p, anisotropic mobility, several pockets,
# and a bar of finite width whose edges do not recombine carrier pairs.
# All internal quantities are in SI units.
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp
from scipy.constants import e, hbar, k, m_e


def force_balance(carriers, B, J=1.0e6):
    """Solve v = s*mu*(E + v x B) for all carriers at given Jx=J and Jy=0.
    carriers: list of (sign, density, mobility_x, mobility_y).
    Returns Ex, Ey and an array of velocities (vx, vy)."""
    count = len(carriers)
    size = 2 * count + 2
    ix, iy = 2 * count, 2 * count + 1
    A = np.zeros((size, size))
    rhs = np.zeros(size)
    for i, (s, dens, mux, muy) in enumerate(carriers):
        a, b = 2 * i, 2 * i + 1
        A[a, a], A[a, b], A[a, ix] = 1.0, -s * mux * B, -s * mux
        A[b, b], A[b, a], A[b, iy] = 1.0, s * muy * B, -s * muy
        A[ix, a] = s * dens * e / J
        A[iy, b] = s * dens * e / J
    rhs[ix] = 1.0
    sol = np.linalg.solve(A, rhs)
    return sol[ix], sol[iy], sol[:2 * count].reshape(count, 2)


def magnetoresistance(carriers, B):
    return force_balance(carriers, B)[0] / force_balance(carriers, 0.0)[0] - 1


def two_carriers(n, p, mu_e, mu_h):
    return [(-1, n, mu_e, mu_e), (1, p, mu_h, mu_h)]


def kinetic_conductivity(sign, density, mu, B):
    """Average the collision-free velocity since the last collision.
    Time is in units of the collision time; columns are E along x and y."""
    def rate(t, state):
        vx, vy = state[0:2], state[2:4]
        ax = sign * mu * (np.array([1.0, 0.0]) + vy * B)
        ay = sign * mu * (np.array([0.0, 1.0]) - vx * B)
        return np.concatenate([ax, ay, np.exp(-t) * vx, np.exp(-t) * vy])
    run = solve_ivp(rate, (0.0, 35.0), np.zeros(8), method="DOP853",
                    rtol=1e-10, atol=1e-12)
    return sign * density * e * run.y[4:, -1].reshape(2, 2)


def mr_general(n, p, mu_e, mu_h, B):
    top = n * p * mu_e * mu_h * (mu_e + mu_h)**2 * B**2
    return top / ((n * mu_e + p * mu_h)**2
                  + (p - n)**2 * mu_e**2 * mu_h**2 * B**2)


def saturation(n, p, mu_e, mu_h):
    mr_sat = n * p * (mu_e + mu_h)**2 / ((p - n)**2 * mu_e * mu_h)
    b_half = (n * mu_e + p * mu_h) / (abs(p - n) * mu_e * mu_h)
    return mr_sat, b_half


def finite_width_ratio(width, L0, x2):
    """rho(B)/rho(0) for edges that do not recombine pairs."""
    a = width * np.sqrt(1 + x2) / (2 * L0)
    return (1 + x2) / (1 + x2 * np.tanh(a) / a)


def finite_width_numeric(width, mu_e, mu_h, theta, tau_r, B, cells=300):
    """Finite differences across the bar at Ex = 1 V/m. On inner faces:
    w, hole vx, electron vx, Ey. In cells: relative excess density.
    theta is diffusion coefficient / mobility, in volts."""
    faces = cells - 1
    size = 4 * faces + cells
    dy = width / cells
    A = np.zeros((size, size))
    rhs = np.zeros(size)
    for f in range(faces):
        w, vh, ve, ey = range(4 * f, 4 * f + 4)
        left, right = 4 * faces + f, 4 * faces + f + 1
        A[w, vh], A[w, w], rhs[w] = 1.0, -mu_h * B, mu_h
        A[vh, ve], A[vh, w], rhs[vh] = 1.0, mu_e * B, -mu_e
        A[ve, w], A[ve, ey], A[ve, vh] = 1.0, -mu_h, mu_h * B
        A[ve, right], A[ve, left] = mu_h * theta / dy, -mu_h * theta / dy
        A[ey, w], A[ey, ey], A[ey, ve] = 1.0, mu_e, -mu_e * B
        A[ey, right], A[ey, left] = mu_e * theta / dy, -mu_e * theta / dy
    for c in range(cells):
        row = 4 * faces + c
        A[row, row] = 1.0
        if c < faces:
            A[row, 4 * c] += tau_r / dy
        if c > 0:
            A[row, 4 * (c - 1)] -= tau_r / dy
    sol = np.linalg.solve(A, rhs)[:4 * faces].reshape(faces, 4)
    mean = (np.sum(sol[:, 1] - sol[:, 2]) + mu_e + mu_h) / cells
    return (mu_e + mu_h) / mean


# ---- Example inputs: round model parameters ----
n0 = 1.0e27
mu_e, mu_h = 2.0, 1.0
B0, J0, T0 = 9.0, 1.0e6, 4.2
mass = 0.5 * m_e
width = 1.0e-3
film = 20e-9
rho_room = 20e-8
balanced = two_carriers(n0, n0, mu_e, mu_h)
x2 = mu_e * mu_h * B0**2

# ---- Test: symbolic solution of the force balance ----
me, mh, b, q, j = sp.symbols("me mh b q j", positive=True)
hx, hy, ex, ey, Ex, Ey = sp.symbols("hx hy ex ey Ex Ey", real=True)
answer = sp.solve([hx - mh * (Ex + hy * b), hy - mh * (Ey - hx * b),
                   ex + me * (Ex + ey * b), ey + me * (Ey - ex * b),
                   q * (hx - ex) - j, hy - ey],
                  [hx, hy, ex, ey, Ex, Ey], dict=True)[0]
field = sp.simplify(answer[Ex])
assert sp.simplify(field / field.subs(b, 0) - 1 - me * mh * b**2) == 0

# ---- Test: trajectories between collisions, no drag law assumed ----
kinetic_mr = {}
for B in (1.0, 3.0, 9.0):
    sigma = (kinetic_conductivity(-1, n0, mu_e, B)
             + kinetic_conductivity(1, n0, mu_h, B))
    rho_zero = 1 / (n0 * e * (mu_e + mu_h))
    kinetic_mr[B] = np.linalg.inv(sigma)[0, 0] / rho_zero - 1
    assert abs(kinetic_mr[B] / (mu_e * mu_h * B**2) - 1) < 1e-4

# ---- Test: drift velocity, Hall field and back field ----
Ex0 = force_balance(balanced, 0.0, J0)[0]
ExB, EyB, vel = force_balance(balanced, B0, J0)
w_formula = -B0 * J0 / (n0 * e) * mu_e * mu_h / (mu_e + mu_h)
hall_formula = J0 * B0 * (mu_h - mu_e) / (n0 * e * (mu_e + mu_h))
assert np.allclose(vel[:, 1], w_formula, rtol=1e-9)
assert abs(EyB / hall_formula - 1) < 1e-9
assert abs((ExB + w_formula * B0) / Ex0 - 1) < 1e-8
equal = two_carriers(n0, n0, 1.5, 1.5)
ex_equal, ey_equal, _ = force_balance(equal, B0, J0)
assert abs(ey_equal / ex_equal) < 1e-10
assert magnetoresistance(equal, B0) > 100

# ---- Test: unequal densities, saturation and high-field slopes ----
rng = np.random.default_rng(4)
for _ in range(20):
    n, p = n0 * rng.uniform(0.3, 2.0, 2)
    a, c = rng.uniform(0.2, 3.0, 2)
    B = rng.uniform(0.5, 12.0)
    direct = magnetoresistance(two_carriers(n, p, a, c), B)
    assert abs(direct / mr_general(n, p, a, c, B) - 1) < 1e-8
uneven = two_carriers(n0, 1.1 * n0, mu_e, mu_h)
sat, half = saturation(n0, 1.1 * n0, mu_e, mu_h)
assert abs(magnetoresistance(uneven, half) / sat - 0.5) < 1e-7
assert abs(magnetoresistance(uneven, 1e4) / sat - 1) < 1e-4


def high_field_slope(carriers):
    return np.log10(magnetoresistance(carriers, 1e4)
                    / magnetoresistance(carriers, 1e3))


slope_balanced = high_field_slope(balanced)
slope_uneven = high_field_slope(uneven)
assert abs(slope_balanced - 2) < 1e-4 and abs(slope_uneven) < 1e-3

# ---- Test: anisotropic mobilities ----
for _ in range(10):
    ax, ay, cx, cy = rng.uniform(0.2, 3.0, 4)
    B = rng.uniform(0.5, 12.0)
    direct = magnetoresistance([(-1, n0, ax, ay), (1, n0, cx, cy)], B)
    assert abs(direct / (B**2 * (ax + cx) * ay * cy / (ay + cy)) - 1) < 1e-8
mr_aniso = magnetoresistance([(-1, n0, mu_e, mu_e / 2),
                              (1, n0, mu_h, mu_h / 2)], B0)

# ---- Test: holes split into two equal pockets ----
split = [(-1, n0, mu_e, mu_e), (1, n0 / 2, 0.5 * mu_h, 0.5 * mu_h),
         (1, n0 / 2, 1.5 * mu_h, 1.5 * mu_h)]
mr_split = magnetoresistance(split, B0)
coefficient = (sum(c[1] * c[2] for c in split)
               / sum(c[1] / c[2] for c in split))
assert abs(magnetoresistance(split, 1e3) / 1e6 / coefficient - 1) < 1e-4

# ---- Sizes of neglected effects ----
kF = (3 * np.pi**2 * n0)**(1 / 3)
EF = (hbar * kF)**2 / (2 * mass)
tau_e = mu_e * mass / e
tau_r = 10 * tau_e
theta = 2 * EF / (3 * e)
D_amb = 2 * theta * mu_e * mu_h / (mu_e + mu_h)
L0 = np.sqrt(D_amb * tau_r)
LB = L0 / np.sqrt(1 + x2)
for multiple in (3, 10):
    numeric = finite_width_numeric(multiple * LB, mu_e, mu_h, theta, tau_r, B0)
    assert abs(numeric / finite_width_ratio(multiple * LB, L0, x2) - 1) < 3e-3
mr_width = finite_width_ratio(width, L0, x2) - 1
cyclotron = hbar * e * B0 / mass
X = 2 * np.pi**2 * k * T0 / cyclotron
thermal_factor = X / np.sinh(X)
dingle_factor = np.exp(-np.pi / (mu_e * B0))
oscillation = (2.5 * np.sqrt(cyclotron / (2 * EF))
               * thermal_factor * dingle_factor)
breakdown_gap = np.sqrt(cyclotron * EF)
B_quantum = EF * mass / (hbar * e)
rho0 = Ex0 / J0
room_factor = rho_room / rho0
mr_room = magnetoresistance(two_carriers(n0, n0, mu_e / room_factor,
                                         mu_h / room_factor), B0)
path = hbar * kF * mu_e / e
film_e = 1 / (1 / mu_e + hbar * kF / (e * film))
film_h = 1 / (1 / mu_h + hbar * kF / (e * film))
mr_film = magnetoresistance(two_carriers(n0, n0, film_e, film_h), B0)

# ---- Printed results ----
print(f"electron density = hole density: {n0*1e-6:.1e} cm^-3")
print(f"electron, hole mobility: {mu_e*1e4:.0f}, {mu_h*1e4:.0f} cm2/Vs")
print(f"field: {B0:.1f} T; current density: {J0*1e-4:.0f} A/cm2")
print(f"temperature: {T0:.1f} K; assumed mass: {mass/m_e:.2f} m_e")
print(f"mu_e*B, mu_h*B: {mu_e*B0:.1f}, {mu_h*B0:.1f} (no unit)")
print(f"zero-field resistivity: {rho0*1e8:.4f} uOhm cm")
print(f"resistivity at 9 T: {ExB/J0*1e8:.2f} uOhm cm")
print(f"Ex at zero field: {Ex0*1e4:.4f} uV/cm")
print(f"Ex at 9 T: {ExB*1e4:.3f} uV/cm")
print(f"back field -w*B: {-w_formula*B0*1e4:.3f} uV/cm")
print(f"Hall field Ey: {EyB*1e4:.3f} uV/cm")
print(f"sideways velocity w: {vel[0,1]*100:.4f} cm/s")
print(f"electron, hole vx: {vel[0,0]*100:.5f}, {vel[1,0]*100:.5f} cm/s")
for B in (1.0, 3.0, 9.0, 14.0):
    print(f"MR at {B:.0f} T, force balance: "
          f"{magnetoresistance(balanced, B):.4f} (ratio)")
print(f"MR at 9 T, trajectory average: {kinetic_mr[9.0]:.4f} (ratio)")
print(f"MR at 9 T in percent: {100*magnetoresistance(balanced, B0):.0f} %")
print(f"log slope 1e3-1e4 T, balanced: {slope_balanced:.4f}")
print(f"log slope 1e3-1e4 T, 10% excess holes: {slope_uneven:.4f}")
for excess in (0.001, 0.01, 0.1):
    p = n0 * (1 + excess)
    s, h = saturation(n0, p, mu_e, mu_h)
    value = magnetoresistance(two_carriers(n0, p, mu_e, mu_h), B0)
    print(f"hole excess {100*excess:.1f} %: MR(9 T) {value:.2f}, "
          f"saturation {s:.4g}, half-saturation field {h:.1f} T")
print(f"MR at 9 T, sideways mobilities halved: {mr_aniso:.2f} (ratio)")
print(f"MR at 9 T, holes split 5000/15000 cm2/Vs: {mr_split:.2f} (ratio)")
print(f"split holes, high-field MR/B^2: {coefficient:.4f} T^-2")
print(f"electron collision time: {tau_e*1e12:.2f} ps")
print(f"assumed recombination time: {tau_r*1e12:.1f} ps")
print(f"ambipolar diffusion coefficient: {D_amb*1e4:.0f} cm2/s")
print(f"recombination length, 0 T and 9 T: {L0*1e6:.2f}, {LB*1e6:.3f} um")
print(f"MR at 9 T, {width*1e3:.0f} mm bar, inert edges: {mr_width:.1f} (ratio)")
print(f"Fermi energy: {EF/e:.3f} eV; kT/EF: {k*T0/EF:.1e}")
print(f"cyclotron energy at 9 T: {cyclotron/e*1e3:.3f} meV")
print(f"thermal energy kT: {k*T0/e*1e3:.3f} meV")
print(f"field where cyclotron energy = EF: {B_quantum:.0f} T")
print(f"oscillation thermal factor: {thermal_factor:.3f}")
print(f"oscillation collision factor, upper estimate: {dingle_factor:.3f}")
print(f"relative oscillation size, no spin splitting: {100*oscillation:.1f} %")
print(f"magnetic breakdown gap scale: {breakdown_gap/e*1e3:.0f} meV")
print(f"assumed room-temperature resistivity: {rho_room*1e8:.0f} uOhm cm")
print(f"mobility reduction at room temperature: {room_factor:.0f} times")
print(f"MR at 9 T, room temperature: {100*mr_room:.2f} %")
print(f"electron mean free path: {path*1e6:.2f} um")
print(f"{film*1e9:.0f} nm film mobilities if surface path = thickness, electron and hole: "
      f"{film_e*1e4:.1f}, {film_h*1e4:.1f} cm2/Vs")
print(f"MR at 9 T, {film*1e9:.0f} nm film if surface path = thickness: {100*mr_film:.2f} %")
print("finished without a failed check")
```

Output:

```
electron density = hole density: 1.0e+21 cm^-3
electron, hole mobility: 20000, 10000 cm2/Vs
field: 9.0 T; current density: 100 A/cm2
temperature: 4.2 K; assumed mass: 0.50 m_e
mu_e*B, mu_h*B: 18.0, 9.0 (no unit)
zero-field resistivity: 0.2081 uOhm cm
resistivity at 9 T: 33.91 uOhm cm
Ex at zero field: 20.8050 uV/cm
Ex at 9 T: 3391.220 uV/cm
back field -w*B: 3370.415 uV/cm
Hall field Ey: -187.245 uV/cm
sideways velocity w: -3.7449 cm/s
electron, hole vx: -0.41610, 0.20805 cm/s
MR at 1 T, force balance: 2.0000 (ratio)
MR at 3 T, force balance: 18.0000 (ratio)
MR at 9 T, force balance: 162.0000 (ratio)
MR at 14 T, force balance: 392.0000 (ratio)
MR at 9 T, trajectory average: 162.0000 (ratio)
MR at 9 T in percent: 16200 %
log slope 1e3-1e4 T, balanced: 2.0000
log slope 1e3-1e4 T, 10% excess holes: 0.0001
hole excess 0.1 %: MR(9 T) 162.05, saturation 4.505e+06, half-saturation field 1500.5 T
hole excess 1.0 %: MR(9 T) 161.96, saturation 4.545e+04, half-saturation field 150.5 T
hole excess 10.0 %: MR(9 T) 124.81, saturation 495, half-saturation field 15.5 T
MR at 9 T, sideways mobilities halved: 81.00 (ratio)
MR at 9 T, holes split 5000/15000 cm2/Vs: 133.45 (ratio)
split holes, high-field MR/B^2: 1.6364 T^-2
electron collision time: 5.69 ps
assumed recombination time: 56.9 ps
ambipolar diffusion coefficient: 6483 cm2/s
recombination length, 0 T and 9 T: 6.07, 0.476 um
MR at 9 T, 1 mm bar, inert edges: 140.2 (ratio)
Fermi energy: 0.729 eV; kT/EF: 5.0e-04
cyclotron energy at 9 T: 2.084 meV
thermal energy kT: 0.362 meV
field where cyclotron energy = EF: 3150 T
oscillation thermal factor: 0.223
oscillation collision factor, upper estimate: 0.840
relative oscillation size, no spin splitting: 1.8 %
magnetic breakdown gap scale: 39 meV
assumed room-temperature resistivity: 20 uOhm cm
mobility reduction at room temperature: 96 times
MR at 9 T, room temperature: 1.75 %
electron mean free path: 4.07 um
20 nm film mobilities if surface path = thickness, electron and hole: 97.7, 97.3 cm2/Vs
MR at 9 T, 20 nm film if surface path = thickness: 0.77 %
finished without a failed check
```
